# Extrapolating Domain-Wall Creep from Two Measured Speeds: test program

```python
"""
Result under test: domain-wall creep, ln v = ln v0 - C * B**(-1/4).
Speeds v1 = 1e-9 m/s at 1 mT and v2 = 1e-3 m/s at 16 mT imply
v3 = v2**(4/3) / v1**(1/3) = 0.1 m/s at 81 mT.
Symbols: B field (mT), v wall speed (m/s), L length of hopping segment,
zeta roughness exponent, mu creep exponent, Bd depinning field (mT),
vd speed at Bd, Td pinning temperature (K), T film temperature (K).
Barrier in reduced units: F(L) = L**(1/3) - B * L**(5/3), maximized over L.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as electron_charge
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

fields = np.array([1.0, 16.0])
speeds = np.array([1e-9, 1e-3])
target = 81.0
temperature = 300.0
depinning_field = 150.0
pinning_length_nm = 40.0
flow_mobility = 0.3
track_width_nm = 500.0


def extrapolate(b, v, b_new, mu=0.25, power=0.0):
    """Solve for prefactor and slope from two speeds, then predict a third."""
    matrix = np.column_stack([np.ones(2), -b ** (-mu)])
    log_v0, slope = np.linalg.solve(matrix, np.log(v) - power * np.log(b))
    return np.exp(log_v0 + power * np.log(b_new) - slope * b_new ** (-mu))


def bottleneck(b, max_length=np.inf):
    """Numerical maximum of the reduced barrier and its segment length."""
    upper = min(5.0, np.log(max_length))
    res = minimize_scalar(
        lambda s: -(np.exp(s / 3) - b * np.exp(5 * s / 3)),
        bounds=(-15.0, upper), method="bounded", options={"xatol": 1e-10})
    return -res.fun, np.exp(res.x)


# Elastic cost of a shallow bump: arc length by quadrature.
bump_height, bump_length = 5.0, 100.0


def extra_arc(s):
    slope = np.pi * bump_height / bump_length * np.cos(np.pi * s / bump_length)
    return np.sqrt(1 + slope ** 2) - 1


excess = quad(extra_arc, 0, bump_length)[0]
excess_formula = np.pi ** 2 * bump_height ** 2 / (4 * bump_length)
# Quartic terms in the slope are about half a percent here.
assert abs(excess / excess_formula - 1) < 0.01

# Optimal directed paths in a random plane: wandering and energy fluctuations.
rng = np.random.default_rng(12345)
samples = 2000
record = [64, 128, 256, 512]
wander, energy_spread = [], []
best = rng.standard_exponential((1, samples))
for step in range(1, record[-1] + 1):
    new = np.empty((step + 1, samples))
    new[0] = best[0]
    new[-1] = best[-1]
    np.maximum(best[1:], best[:-1], out=new[1:-1])
    new += rng.standard_exponential((step + 1, samples))
    best = new
    if step in record:
        endpoint = 2 * np.argmax(best, axis=0) - step
        wander.append(np.sqrt(np.mean(endpoint.astype(float) ** 2)))
        energy_spread.append(np.std(best.max(axis=0)))
zeta_measured = np.polyfit(np.log(record), np.log(wander), 1)[0]
theta_measured = np.polyfit(np.log(record), np.log(energy_spread), 1)[0]
# Tolerance covers sampling noise and finite path length.
assert abs(zeta_measured - 2 / 3) < 0.05
assert abs(theta_measured - 1 / 3) < 0.05

# Barrier and segment length from numerical maximization.
b_scan = np.geomspace(1, 100, 9)
scan = np.array([bottleneck(b) for b in b_scan])
barrier_exponent = np.polyfit(np.log(b_scan), np.log(scan[:, 0]), 1)[0]
length_exponent = np.polyfit(np.log(b_scan), np.log(scan[:, 1]), 1)[0]
assert abs(barrier_exponent + 0.25) < 1e-5
assert abs(length_exponent + 0.75) < 1e-4
assert np.allclose(scan[:, 0], 0.8 * (1 / (5 * b_scan)) ** 0.25, rtol=1e-7)
assert np.allclose(scan[:, 1], (1 / (5 * b_scan)) ** 0.75, rtol=1e-4)

# Prediction from numerical barriers against the closed form.
f1, f2, f3 = [bottleneck(b)[0] for b in (*fields, target)]
inverse_energy = np.log(speeds[1] / speeds[0]) / (f1 - f2)
v_numeric = speeds[1] * np.exp(inverse_energy * (f2 - f3))
v_closed = speeds[1] ** (4 / 3) / speeds[0] ** (1 / 3)
assert abs(v_numeric / v_closed - 1) < 1e-6
assert abs(v_closed - 0.1) < 1e-10

# Constants of the straight line, fitted to the two given speeds.
x = fields ** (-0.25)
slope_ln = np.log(speeds[1] / speeds[0]) / (x[0] - x[1])
v0 = speeds[0] * np.exp(slope_ln * x[0])


def creep_line(b):
    return v0 * np.exp(-slope_ln * b ** (-0.25))


# Depinning form: the prediction must not depend on the chosen Bd.
def fit_depinning(bd):
    reduced = (bd / fields) ** 0.25 - 1
    matrix = np.column_stack([np.ones(2), -reduced])
    log_vd, td_over_t = np.linalg.solve(matrix, np.log(speeds))
    return np.exp(log_vd), td_over_t


for bd in (100.0, 150.0, 250.0):
    vd_try, ratio_try = fit_depinning(bd)
    v_try = vd_try * np.exp(-ratio_try * ((bd / target) ** 0.25 - 1))
    assert abs(v_try / v_numeric - 1) < 1e-6
vd, td_ratio = fit_depinning(depinning_field)
td = td_ratio * temperature
all_fields = np.array([*fields, target])
net_barriers = td_ratio * ((depinning_field / all_fields) ** 0.25 - 1)
assert np.allclose(net_barriers, np.log(vd / np.array([*speeds, v_numeric])),
                   atol=1e-5)


def speed_at_temperature(b, temp):
    return vd * np.exp(-td / temp * ((depinning_field / b) ** 0.25 - 1))


# With vd, Bd and Td held fixed, the thermal sensitivity d ln v / d ln T
# equals the net barrier over kT. In a real film all three can drift with T.
dt = 0.01
for b, barrier in zip(all_fields, net_barriers):
    up = speed_at_temperature(b, temperature + dt)
    down = speed_at_temperature(b, temperature - dt)
    sensitivity = temperature * np.log(up / down) / (2 * dt)
    assert abs(sensitivity / barrier - 1) < 1e-5
warm_factors = [speed_at_temperature(b, temperature + 10)
                / speed_at_temperature(b, temperature) for b in (1.0, target)]

# Other exponents and field-dependent prefactors, fitted to the same data.
exponents = [0.20, 0.30, 0.50, 1.00]
other_mu = [extrapolate(fields, speeds, target, mu=m) for m in exponents]
assert np.all(np.diff(other_mu) < 0)
power_predictions = [extrapolate(fields, speeds, target, power=p)
                     for p in (-1.0, 1.0)]
for p, value in zip((-1.0, 1.0), power_predictions):
    assert abs(value / v_closed / (81 / 16 ** (4 / 3)) ** p - 1) < 1e-9

# Measurement errors: field offset and factor-two speed errors.
offset_prediction = extrapolate(fields + 0.1, speeds, target + 0.1)
double_low = extrapolate(fields, speeds * np.array([2, 1]), target)
double_high = extrapolate(fields, speeds * np.array([1, 2]), target)
assert abs(double_low / v_closed - 2 ** (-1 / 3)) < 1e-9
assert abs(double_high / v_closed - 2 ** (4 / 3)) < 1e-9

# Viscous flow in series with pinning, assuming that travel times add.
# Damping can also enter the creep prefactor, which this does not estimate.
flow_speed = flow_mobility * target
series_speed = 1 / (1 / v_numeric + 1 / flow_speed)
flow_loss = 1 - series_speed / v_numeric
assert flow_loss < 0.01

# Narrow track: the segment cannot exceed the track width.
# Only forward hops are counted, which overstates the net speed gain.
lengths_nm = pinning_length_nm * (depinning_field / all_fields) ** 0.75
assert lengths_nm[0] > track_width_nm > lengths_nm[1]
free_barrier, free_length = bottleneck(1.0)
width_ratio = track_width_nm / lengths_nm[0]
capped_barrier, _ = bottleneck(1.0, free_length * width_ratio)
barrier_ratio = capped_barrier / free_barrier
ratio_formula = 1.25 * (width_ratio ** (1 / 3) - width_ratio ** (5 / 3) / 5)
assert abs(barrier_ratio / ratio_formula - 1) < 1e-4
narrow_factor = np.exp(slope_ln * (1 - barrier_ratio))
narrow_prediction = extrapolate(
    fields, speeds * np.array([narrow_factor, 1]), target)
assert narrow_prediction < v_closed

print(f"Path roughness exponent, simulated: {zeta_measured:.3f}")
print(f"Path energy exponent, simulated: {theta_measured:.3f}")
print(f"Barrier exponent in field: {barrier_exponent:.4f}")
print(f"Segment length exponent in field: {length_exponent:.4f}")
for b, v in zip(fields, speeds):
    print(f"Input speed at {b:.0f} mT: {v:.1e} m/s")
for b in all_fields:
    print(f"B^(-1/4) at {b:.0f} mT: {b ** (-0.25):.4f} mT^(-1/4)")
print(f"Slope C, natural log: {slope_ln:.3f} mT^(1/4)")
print(f"Slope, decades: {slope_ln / np.log(10):.3f} mT^(1/4)")
print(f"Fit constant v0: {v0:.1f} m/s")
print(f"Speed at 81 mT, numerical barrier: {v_numeric:.5f} m/s")
print(f"Speed at 81 mT, closed form: {v_closed:.5f} m/s")
for b, v in zip(all_fields, [*speeds, v_numeric]):
    print(f"Time for 1 micrometre at {b:.0f} mT: {1e-6 / v:.3g} s")
print(f"Film temperature: {temperature:.0f} K")
print(f"Depinning field, rough: {depinning_field:.0f} mT")
print(f"Creep-law speed at depinning field: {vd:.3f} m/s")
print(f"Td/T: {td_ratio:.3f}")
print(f"Pinning energy k*Td: {k_boltzmann * td / electron_charge:.3f} eV")
for b, barrier in zip(all_fields, net_barriers):
    print(f"Net barrier at {b:.0f} mT: {barrier:.2f} kT")
for m, value in zip(exponents, other_mu):
    print(f"81 mT speed if exponent {m:.2f}: {value:.4f} m/s")
for p, value in zip((-1, 1), power_predictions):
    print(f"81 mT speed if prefactor ~ B^({p}): {value:.4f} m/s")
print(f"81 mT speed with +0.1 mT offset: {offset_prediction:.4f} m/s")
print(f"81 mT speed if 1 mT speed doubled: {double_low:.4f} m/s")
print(f"81 mT speed if 16 mT speed doubled: {double_high:.4f} m/s")
for b, factor in zip((1, 81), warm_factors):
    print(f"Speed factor for +10 K (vd, Bd, Td fixed) at {b} mT: {factor:.3f}")
print(f"Flow mobility, rough: {flow_mobility:.1f} m/s per mT")
print(f"Flow speed at 81 mT: {flow_speed:.1f} m/s")
print(f"Speed loss from added flow time: {100 * flow_loss:.2f} %")
print(f"Creep speed at 50 mT: {creep_line(50.0):.4f} m/s")
print(f"Pinning length, rough: {pinning_length_nm:.0f} nm")
for b, length in zip(all_fields, lengths_nm):
    print(f"Hopping length at {b:.0f} mT: {length:.0f} nm")
print(f"Narrow track width: {track_width_nm:.0f} nm")
print(f"Narrow/wide barrier ratio at 1 mT: {barrier_ratio:.3f}")
print(f"Narrow-track forward-hop factor at 1 mT: {narrow_factor:.0f}")
print(f"81 mT prediction from narrow data: {narrow_prediction:.4f} m/s")
print("all assertions hold")
```

Running it gives:

```
Path roughness exponent, simulated: 0.684
Path energy exponent, simulated: 0.355
Barrier exponent in field: -0.2500
Segment length exponent in field: -0.7500
Input speed at 1 mT: 1.0e-09 m/s
Input speed at 16 mT: 1.0e-03 m/s
B^(-1/4) at 1 mT: 1.0000 mT^(-1/4)
B^(-1/4) at 16 mT: 0.5000 mT^(-1/4)
B^(-1/4) at 81 mT: 0.3333 mT^(-1/4)
Slope C, natural log: 27.631 mT^(1/4)
Slope, decades: 12.000 mT^(1/4)
Fit constant v0: 1000.0 m/s
Speed at 81 mT, numerical barrier: 0.10000 m/s
Speed at 81 mT, closed form: 0.10000 m/s
Time for 1 micrometre at 1 mT: 1e+03 s
Time for 1 micrometre at 16 mT: 0.001 s
Time for 1 micrometre at 81 mT: 1e-05 s
Film temperature: 300 K
Depinning field, rough: 150 mT
Creep-law speed at depinning field: 0.372 m/s
Td/T: 7.895
Pinning energy k*Td: 0.204 eV
Net barrier at 1 mT: 19.74 kT
Net barrier at 16 mT: 5.92 kT
Net barrier at 81 mT: 1.31 kT
81 mT speed if exponent 0.20: 0.1749 m/s
81 mT speed if exponent 0.30: 0.0605 m/s
81 mT speed if exponent 0.50: 0.0129 m/s
81 mT speed if exponent 1.00: 0.0021 m/s
81 mT speed if prefactor ~ B^(-1): 0.0498 m/s
81 mT speed if prefactor ~ B^(1): 0.2009 m/s
81 mT speed with +0.1 mT offset: 0.1222 m/s
81 mT speed if 1 mT speed doubled: 0.0794 m/s
81 mT speed if 16 mT speed doubled: 0.2520 m/s
Speed factor for +10 K (vd, Bd, Td fixed) at 1 mT: 1.890
Speed factor for +10 K (vd, Bd, Td fixed) at 81 mT: 1.043
Flow mobility, rough: 0.3 m/s per mT
Flow speed at 81 mT: 24.3 m/s
Speed loss from added flow time: 0.41 %
Creep speed at 50 mT: 0.0307 m/s
Pinning length, rough: 40 nm
Hopping length at 1 mT: 1714 nm
Hopping length at 16 mT: 214 nm
Hopping length at 81 mT: 63 nm
Narrow track width: 500 nm
Narrow/wide barrier ratio at 1 mT: 0.797
Narrow-track forward-hop factor at 1 mT: 274
81 mT prediction from narrow data: 0.0154 m/s
all assertions hold
```
